# Valence Offset Difference Between Two Half-Mixed Ge/GaAs (001) Interfaces

**Q.** A band offset is supposed to belong to a pair of materials. Why should Ge on GaAs have two different ones on the same (001) face?

**A.** Because two different atomic planes can form the junction. Along [001], GaAs consists of alternating Ga and As planes. Take Ge on the left and GaAs on the right, on one common unstrained lattice with cubic constant $a$. Two terminations are

- interface A: Ge, Ge, (half Ge, half Ga), As, Ga, As, ...
- interface B: Ge, Ge, (half Ge, half As), Ga, As, Ga, ...

I define the valence offset as

$$
\Delta E_v=E_v(\mathrm{Ge})-E_v(\mathrm{GaAs}) .
$$

Each valence edge can be written as a bulk energy, measured from the mean electrostatic potential of its own crystal, plus the energy of an electron in that mean potential. The bulk energies are the same for A and B. What can differ is the step $\Delta\phi=\phi(\mathrm{GaAs})-\phi(\mathrm{Ge})$ between the mean potentials. An electron has energy $-\phi$ in atomic units, so raising $\Delta\phi$ lowers the GaAs levels and raises $\Delta E_v$ by the same amount:

$$
\Delta E_v^A-\Delta E_v^B=\Delta\phi_A-\Delta\phi_B .
$$

**Q.** Both steps involve a half-infinite crystal full of substituted atoms. Must you calculate two complete interfaces?

**A.** Not for their difference, if the electrons respond linearly. Choose a reference crystal and treat each interface as a change of its ionic potentials. The response to A minus the response to B is then the response to the difference of the two ionic arrangements.

Place both interfaces on the same lattice sites and number the planes. In A the mixed plane is plane 0; in B it is plane 1. Let $v_X$ be the potential of ion $X$. The arrangements are

| plane | A | B |
|---|---|---|
| 0 | $\frac12(v_{Ge}+v_{Ga})$ | $v_{Ge}$ |
| 1 | $v_{As}$ | $\frac12(v_{Ge}+v_{As})$ |
| 2 | $v_{Ga}$ | $v_{Ga}$ |
| 3 | $v_{As}$ | $v_{As}$ |

Later planes agree, as do all planes on the Ge side. Subtraction leaves

$$
\text{plane 0: }\tfrac12(v_{Ga}-v_{Ge}),\qquad
\text{plane 1: }\tfrac12(v_{As}-v_{Ge}).
$$

The averages in the table describe the plane as a whole. In a real mixed plane each site holds one kind of atom, but a linear response adds the contributions of single atoms, so the planar average depends on how many there are and not on their arrangement.

**Q.** What charges do those two remaining planes carry?

**A.** Counting valence electrons, the ionic cores of Ga, Ge and As have charges $+3$, $+4$ and $+5$. Relative to Ge, Ga therefore has charge $-1$ and As has charge $+1$. The conventional cube has base area $a^2$, and each atomic plane has two sites in that area. The site density is $2/a^2$, and neighbouring planes are $a/4$ apart. With half a substitution per site,

$$
\sigma_0=-\frac12\,\frac{2}{a^2}=-\frac1{a^2},\qquad
\sigma_1=+\frac12\,\frac{2}{a^2}=+\frac1{a^2}.
$$

The difference between the interfaces is a neutral double layer.

**Q.** The ions are not point charges, though. Their short-range potentials differ too, and the induced electron cloud could have a dipole of its own.

**A.** Site symmetry excludes an extra dipole. Let the reference be Ge, GaAs, or an average crystal in which every site keeps tetrahedral symmetry. The symmetry operations of such a site include

$$
(x,y,z)\rightarrow(y,-x,-z),
$$

with the origin on the atom. This operation leaves both the reference crystal and the substituted ion unchanged, so it leaves the induced density unchanged. Averaging that density over $x$ and $y$ gives

$$
\bar n(z)=\bar n(-z).
$$

An even density has no dipole about its plane. The short-range part of the ionic potential obeys the same symmetry. It may change the potential near the plane, but it contributes equally to the far left and far right.

**Q.** I accept the symmetry, but not the use of a macroscopic dielectric constant. The two sheets are less than one bond length apart. Surely screening at that distance is different.

**A.** Near the sheets it is different. The offset, however, is read far from them, so consider the far field of one sheet first.

Far from a sheet of external charge $\sigma$, the insulating crystal sits in a uniform mean field. There the displacement field is $D=\varepsilon E$, where $\varepsilon$ includes the atomic-scale variations of the field. Gauss's law gives

$$
\varepsilon E_R-\varepsilon E_L=4\pi\sigma .
$$

The even response requires $E_L=-E_R$, so

$$
2\varepsilon E_R=4\pi\sigma,\qquad E_R=\frac{2\pi\sigma}{\varepsilon}.
$$

Integrating $E=-d\phi/dz$ on both sides gives the far potential, averaged over a lattice period:

$$
\phi(z)=-\frac{2\pi\sigma}{\varepsilon}|z-z_0|+c .
$$

Evenness makes the constant $c$ the same on both sides. All the complicated short-distance screening is contained in $c$ and in the potential close to the sheet.

Now add several sheets $\sigma_j$ at $z_j$, with $\sum_j\sigma_j=0$, and let $C=\sum_jc_j$. On the far right $|z-z_j|=z-z_j$, hence

$$
\phi_R=-\frac{2\pi}{\varepsilon}\sum_j\sigma_j(z-z_j)+C
=\frac{2\pi}{\varepsilon}\sum_j\sigma_jz_j+C .
$$

On the far left $|z-z_j|=z_j-z$, hence

$$
\phi_L=-\frac{2\pi}{\varepsilon}\sum_j\sigma_j(z_j-z)+C
=-\frac{2\pi}{\varepsilon}\sum_j\sigma_jz_j+C .
$$

The terms in $z$ vanish because the set is neutral. Subtraction removes $C$:

$$
\phi_R-\phi_L=\frac{4\pi}{\varepsilon}\sum_j\sigma_jz_j .
$$

The separation of the sheets was never assumed to be large. What must be large is the distance from the sheets to the places where the potential is read.

**Q.** Then put in your double layer.

**A.** With plane 0 at $z=0$ and plane 1 at $z=a/4$,

$$
\Delta\phi_A-\Delta\phi_B
=\frac{4\pi}{\varepsilon}\left[-\frac1{a^2}\,0+\frac1{a^2}\,\frac a4\right]
=\frac{\pi}{a\varepsilon}.
$$

Therefore

$$
\boxed{\Delta E_v^A-\Delta E_v^B=\frac{\pi}{a\varepsilon}}
$$

in atomic units. Interface A, with the Ge/Ga plane, has the larger offset. Its negative sheet lies on the Ge side of the positive one, so the potential is higher in GaAs and the electron levels there are lower.

For the rough value $a=5.65$ Å, the unscreened difference $\pi/a$ corresponds to 8.007 eV. With $\varepsilon=13$,

$$
\Delta E_v^A-\Delta E_v^B=\frac{8.007\ \mathrm{eV}}{13}=0.616\ \mathrm{eV},
$$

or 0.0226 hartree. To the accuracy of the inputs this is 0.6 eV.

**Q.** You obtained that by subtracting the interfaces. Does each one, taken alone, lead to the same answer?

**A.** The ideal charges can be followed plane by plane. Write $s=2/a^2$ and $d=a/4$, and leave out screening for the moment. In A the sheets carry $-s/2,\,+s,\,-s,\,+s,\ldots$. With no field in Ge, the field after the first sheet is

$$
E=4\pi\left(-\frac s2\right)=-2\pi s .
$$

After the second sheet the accumulated charge is $+s/2$, so $E=+2\pi s$. The field continues to alternate. The potential rises from $0$ to $2\pi sd$ across one spacing and returns to $0$ across the next. Its mean in GaAs is half its peak:

$$
\bar\phi_A=\pi sd=\pi\,\frac2{a^2}\,\frac a4=\frac{\pi}{2a}.
$$

In B every charge has the opposite sign, so $\bar\phi_B=-\pi/(2a)$. The difference is again $\pi/a$ before screening.

This was tested by placing the ions at explicit atomic coordinates, adding up the charge in each plane, and summing the potentials of the resulting uniform sheets. The means were $+4.003$ V and $-4.003$ V. Dividing the far field of every sheet by $\varepsilon=13$ turns these means into contributions of $+0.308$ eV and $-0.308$ eV to the two offsets. In a polar reference the Ga and As sites also respond differently at short range, which shifts both offsets by the same further amount.

These are not the complete offsets. The bulk band energies and the short-range response of the substituted half-crystal add a part common to A and B, which this calculation does not determine. On a (110) face each plane contains equal numbers of Ga and As atoms and is neutral, so this alternation of charged planes is absent.

**Q.** Your screening argument is persuasive on paper. Has it been tried in a crystal with electrons in it?

**A.** Yes, in a three-dimensional model with pseudopotentials of the Ge and GaAs type. The electrons respond in the random-phase approximation: they follow the total electrostatic potential, and exchange and correlation are left out of the response. Two sheets of ionic charge, $-\frac12$ and $+\frac12$ per site, were put on neighbouring atomic planes, with a reversed pair half a supercell away. The potential step was read between the two pairs. Separately, $\varepsilon$ was calculated from a disturbance of very long wavelength.

| polarity of reference | $\varepsilon$ | step from sheets (V) | $\pi/(a\varepsilon)$ (V) |
|---|---|---|---|
| 0 (Ge type) | 10.27 | 0.774 | 0.780 |
| 0.5 | 9.51 | 0.835 | 0.842 |
| 1 (GaAs type) | 7.81 | 1.018 | 1.025 |

The sheet calculation lies 0.7 to 0.8 percent below the formula, within the 2 percent allowed for finite plane-wave sets and finite distance between the pairs. The deviation depends mainly on the plane-wave sets. Doubling the distance between the pairs leaves it between 0.6 and 1 percent for the Ge-type and GaAs-type references, and a 4×4 in-plane mesh leaves it at 0.9 percent for the Ge type. Larger plane-wave sets, however, move the Ge-type step from 0.774 to 0.780 V, about 0.2 percent above the formula with the corresponding $\varepsilon$. The last digit of the tabulated steps is therefore not converged. The odd part of each single-site response was at rounding level, as the symmetry argument requires.

The model's dielectric constants are below the rough values for the real crystals. It samples the electron states coarsely in the plane and is not a prediction of those constants. The sampling matters: refining the in-plane mesh from 2×2 to 6×6 points raises the Ge-type constant from 10.3 to 12.3 and the GaAs-type constant from 7.8 to 9.1, and a 10×10 mesh gives 12.6 for the Ge type. These values are still below the real ones, so the sampling accounts for only part of the difference. Larger plane-wave sets, by contrast, change the tabulated Ge-type and GaAs-type constants by less than 0.4 percent. The purpose of the model is to compare the step with the $\varepsilon$ of the same model.

**Q.** Which $\varepsilon$ belongs to the real junction? Ge and GaAs do not have the same one.

**A.** First-order theory cannot decide. The electronic constants are roughly 16 for Ge and 11 for GaAs. At fixed $a$, using Ge as reference gives 0.500 eV and using GaAs gives 0.728 eV. The value 13 is an intermediate choice, suited to a reference between the two. The spread indicates the size of the ambiguity, but it is not a proven bound on the higher-order error.

Symmetry does restrict that error. Take Ge as reference and write

$$
v_{Ga}=v_{Ge}+u-t,\qquad v_{As}=v_{Ge}+u+t .
$$

Changing $t$ to $-t$ exchanges Ga and As. It turns A into B, apart from a symmetry operation of the Ge lattice. If $F(u,t)$ is the offset of A, that of B is $F(u,-t)$, and the difference

$$
F(u,t)-F(u,-t)
$$

contains odd powers of $t$ alone. There is no correction proportional to $t^2$. The first possible corrections are proportional to $ut$ and $t^3$, and their sizes have not been calculated here.

**Q.** You have also nailed the ions to their ideal sites. Real ions move.

**A.** In a Ge reference, a uniform field exerts no first-order force on the ions. The two atoms of the cell are exchanged by inversion, so they have equal effective charges; these must sum to zero because a rigid translation of the neutral crystal creates no polarization. Each is therefore zero.

In a polar reference the effective charges need not vanish, and moving ions add to the screening. The far-field argument still holds with the static dielectric constant in place of the electronic one. For GaAs the ionic part is roughly 2. Adding all of it to 13 gives

$$
\frac{8.007\ \mathrm{eV}}{15}=0.534\ \mathrm{eV},
$$

a reduction of about 0.08 eV. This is an estimate for a relaxed polar reference, not a calculation of the relaxed junction.

**Q.** What if the mixing is not quite half and half? A grower cannot count every atom.

**A.** This is the most sensitive assumption. If the substituted fraction is $\frac12+\delta$, the uncompensated sheet has magnitude $2\delta/a^2$. Gauss's law gives a field jump

$$
|\Delta E|=\frac{4\pi}{\varepsilon}\,\frac{2\delta}{a^2}
=\frac{8\pi\delta}{\varepsilon a^2}.
$$

For $\delta=0.01$ this is 0.872 MV/cm. A rough breakdown field for Ge is 0.1 MV/cm, and a jump of that size needs an error of

$$
\delta=0.01\times\frac{0.1}{0.872}=0.00115,
$$

or about 0.1 percent of the sites. The jump is the full field on one side if the other side is field-free; if the field is shared equally, each side has half of it. In a device, mobile carriers or charged defects can compensate such a sheet. The potential then varies away from the junction, and a single offset can be read only close to it.

An unmixed interface has $\delta=\frac12$. Its field jump is 43.6 MV/cm. If this field stood on one side, it would use up a rough Ge gap of 0.7 eV in

$$
\frac{0.7\ \mathrm V}{43.6\ \mathrm{MV/cm}}=1.6\ \text{Å}.
$$

That is about one plane spacing, 1.41 Å. The insulating linear-response picture cannot hold over an extended crystal in such a field. Half mixing removes the mean field and makes a finite offset possible.

**Q.** Even with the right average, the Ga and Ge atoms might cluster. Would the offset vary from place to place?

**A.** Near the plane, yes. Let the sheet contain a charge wave $\sigma_w\cos kx$, with $k=2\pi/\Lambda$. Away from it, Laplace's equation gives $\phi=B\cos kx\,e^{-k|z|}$. The slope changes from $+kB$ to $-kB$ across the sheet, so Gauss's law requires

$$
2\varepsilon kB=4\pi\sigma_w,\qquad
B=\frac{2\pi\sigma_w}{\varepsilon k}=\frac{\sigma_w\Lambda}{\varepsilon}.
$$

At interface A, a variation between all Ge and all Ga has $\sigma_w=1/a^2$. For $\Lambda=2a=11.3$ Å, this formula gives 0.392 V at the plane and 0.0015 V at a distance of 10 Å. The first number should not be read as the real potential at the plane: screening is weaker so close to the charge, and the variation there can be several times larger. The second number is only a rough estimate, because this wave is just two lattice constants long. For waves much longer than $a$, the macroscopic $\varepsilon$ can be used away from the plane and the decay length is $\Lambda/2\pi$, so wider clusters are felt farther away.

**Q.** How would you place the 0.6 eV beside an actual Ge/GaAs device?

**A.** The lattice constant and the range of $\varepsilon$ are typical of the materials, but the ideal half-mixed plane is a strong idealization. Real growth may spread the mixing over several planes and leave a net charge. The two-plane result then no longer applies as it stands: subtract the charge profile of interface A from the actual one, and call the remaining sheets $\Delta\sigma_j$. If they are neutral as a whole, the step differs from that of A by $(4\pi/\varepsilon)\sum_j\Delta\sigma_jz_j$; if they are not, a field remains. For example, replacing one quarter of the Ge atoms by Ga in plane 0 and three quarters by As in plane 1 gives, in linear response, an offset midway between those of A and B.

Other effects are smaller for the numbers chosen. If $\varepsilon$ rises by roughly $10^{-4}$ of its value per kelvin, a change of 300 K lowers the difference by 0.018 eV. Uniform ionized doping of density $n$ obeys $\phi''=-4\pi n/\varepsilon$. Starting from zero field, two integrations give a bending of magnitude $2\pi nz^2/\varepsilon$. At $10^{18}\ \mathrm{cm^{-3}}$ this is 0.0007 eV over 10 Å, although it grows as $z^2$ while the depletion region continues.

For a neutral interface with its mixing confined to one plane, the largest uncertainties estimated here are the choice of reference and ionic relaxation. The higher-order corrections in $ut$ and $t^3$ have not been calculated for the real junction. The numerical output below lists the inputs and the separate estimates.

## Computed results

```
lattice constant (input): 5.65 angstrom
dielectric constant (input): 13.0
plane spacing a/4: 1.4125 angstrom
sites per plane area: 6.265e+14 cm^-2
bare potential shift, interface A: +4.003 V
bare potential shift, interface B: -4.003 V
bare difference A-B: 8.007 V
offset change from ideal charges, A: +0.308 eV
offset change from ideal charges, B: -0.308 eV
OFFSET DIFFERENCE A-B: 0.616 eV = 0.02263 hartree
difference for eps 11 (rough GaAs): 0.728 eV
difference for eps 16 (rough Ge): 0.500 eV
largest net charge of a (110) plane: 0.0 e
model-crystal screening test:
 polarity 0.0: eps from q->0 = 10.270
  step from atomic sheets = 0.7735 V
  step from pi/(a eps) = 0.7796 V
  relative deviation = -0.791 percent
  largest relative odd part = 2.0e-16
 polarity 0.5: eps from q->0 = 9.509
  step from atomic sheets = 0.8354 V
  step from pi/(a eps) = 0.8420 V
  relative deviation = -0.790 percent
  largest relative odd part = 2.7e-16
 polarity 1.0: eps from q->0 = 7.808
  step from atomic sheets = 1.0183 V
  step from pi/(a eps) = 1.0254 V
  relative deviation = -0.698 percent
  largest relative odd part = 3.8e-16
rough ionic part added to eps: 2.0
difference with that ionic part: 0.534 eV
rough relative drift of eps: 1e-04 per K over 300 K
change of difference from that drift: -0.018 eV
field jump for 1 percent composition error: 0.872 MV/cm
rough Ge breakdown field (input): 0.1 MV/cm
composition error giving that field: 0.115 percent
field jump of an unmixed interface: 43.6 MV/cm
rough Ge gap (input): 0.7 eV
distance using up that gap: 1.61 angstrom
lateral charge period (input): 11.30 angstrom
lateral potential amplitude at plane: 0.392 V
lateral amplitude 10 angstrom away: 0.00151 V
doping (input): 1e+18 cm^-3
doping band bending over 10 angstrom: 0.00070 eV
```
